**Hole level, band edge and decomposition potential of a semiconductor**

For MX + z h⁺ → M^{z+} + X, the free energy change is $\Delta G=ze(U_{\rm dec}-U_p)$, where $U_{\rm dec}$ is the decomposition potential at the actual ion activity and $U_p$ is the potential of the hole quasi-Fermi level at the surface. The valence-band edge $U_v$ is more positive than $U_{\rm dec}$ exactly when the threshold hole density $p^*$ is below $0.765N_v$, with $N_v$ the effective density of states of a parabolic band. This takes the bulk density of states to hold up to the surface; under strong band bending, confinement of the holes changes both the factor 0.765 and the values of $p^*$, but not the criterion $U_p>U_{\rm dec}$. The program asserts that the hole chemical potential from canonical partition functions approaches minus the Fermi level as the number of holes grows. It also asserts the value 0.765 by quadrature, the dilute-hole formulas, and the agreement of $\Delta G$ with finite differences of a total free energy. A direct minimization for a closed system, with the band edge held fixed and the electrostatic energy of charge transfer left out, must end with $U_p=U_{\rm dec}$ within $10^{-5}$ V. The edge comparison is asserted for three model edges at two ion activities. The output shows that one band alignment gives $\Delta G=+0.220$ eV at $10^{12}$ holes per cm³ and $-0.253$ eV at $10^{16}$. It also shows one edge whose verdict changes when the ions are diluted.

## Numerical check

```python
"""Hole-driven decomposition of a semiconductor MX:
    MX + z h+ -> M^z+(aq) + X,   Delta G = z e (U_dec - U_p).
U_dec : anodic decomposition potential at the actual ion activity
U_p   : potential of the hole quasi-Fermi level at the surface
U_v   : potential of the valence-band edge at the surface
Result under test: decomposition is downhill iff U_p > U_dec; and U_v > U_dec
iff the threshold hole density is below the density that puts U_p at U_v.
Potentials are against the standard hydrogen electrode (SHE), energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit
from mpmath import zeta

# ---------- model input ----------
temperature = 298.15
z = 2
mu_MX, mu_X, mu_ion_std = -1.50, 0.0, -0.60      # eV per formula unit
activities = [1.0, 1e-6]
edges = {"A": 0.60, "B": 0.35, "C": 0.10}        # U_v in V
hole_densities = [1e12, 1e16]                    # cm^-3
mass_ratio = 1.0                                 # hole mass / electron mass

kT = const.k * temperature / const.e             # eV
mass = mass_ratio * const.m_e
Nv = 2 * (mass * const.k * temperature
          / (2 * np.pi * const.hbar**2))**1.5 * 1e-6   # cm^-3


def density_from_states(eta):
    """Hole density (cm^-3) by quadrature over the parabolic band;
    eta = e (U_p - U_v) / kT."""
    prefactor = (2 * mass)**1.5 / (2 * np.pi**2 * const.hbar**3)
    top = np.sqrt(max(eta, 0.0) + 50.0)
    integral = quad(lambda t: 2 * t * t * expit(eta - t * t), 0, top,
                    epsabs=0, epsrel=1e-10, limit=200)[0]
    return prefactor * (const.k * temperature)**1.5 * integral * 1e-6


def U_dec(activity):
    return (mu_ion_std + mu_X - mu_MX + kT * np.log(activity)) / z


def U_hole_dilute(U_v, p):
    return U_v - kT * np.log(Nv / p)


# ---------- hole chemical potential from canonical partition functions ----------
def hole_potential_error(levels, holes):
    """Difference (units of kT) between dF/d(holes) and minus the Fermi level."""
    depth = 10 * ((np.arange(levels) + 0.5) / levels)**(2 / 3)
    log_Z = np.full(levels + 1, -np.inf)         # index: number of electrons
    log_Z[0] = 0.0
    for d in depth:                              # electron energy is -d
        log_Z[1:] = np.logaddexp(log_Z[1:], log_Z[:-1] + d)
    free = -log_Z
    n = levels - holes
    mu_hole = (free[n - 1] - free[n + 1]) / 2
    fermi = brentq(lambda f: expit(-depth - f).sum() - holes, -30, 30)
    return abs(mu_hole + fermi)


error_small = hole_potential_error(400, 8)
error_large = hole_potential_error(1600, 32)
# canonical and grand-canonical values differ by a term of order 1/holes
assert error_large < 1 / 32
assert error_large < 0.35 * error_small

# ---------- hole density against position of the hole level ----------
edge_density = density_from_states(0.0)
edge_ratio = edge_density / Nv
assert abs(edge_ratio - (1 - 2**-0.5) * float(zeta(1.5))) < 1e-7
hole_levels = []
for p in hole_densities:
    eta = brentq(lambda x: np.log(density_from_states(x) / p), -40, 5)
    hole_levels.append(edges["A"] + kT * eta)
    assert abs(hole_levels[-1] - U_hole_dilute(edges["A"], p)) < 1e-5


# ---------- total free energy of a closed system of holes, ions, solids ----------
N_hole0 = N_ion0 = 1.0e6


def total_free_energy(extent, U_v, p0, a0):
    """Ideal hole gas plus ideal solute plus solids, after `extent` events."""
    holes = N_hole0 - z * extent
    ions = N_ion0 + extent
    p = p0 * holes / N_hole0
    a = a0 * ions / N_ion0
    F_holes = holes * (U_v + kT * (np.log(p / Nv) - 1))
    F_ions = ions * (mu_ion_std + kT * (np.log(a) - 1))
    return F_holes + F_ions + extent * (mu_X - mu_MX)


a_dilute = activities[1]
reaction_energies = []
for p, U_p in zip(hole_densities, hole_levels):
    args = (edges["A"], p, a_dilute)
    slope = (total_free_energy(1.0, *args) - total_free_energy(-1.0, *args)) / 2
    formula = z * (U_dec(a_dilute) - U_p)
    assert abs(slope - formula) < 5e-5           # dilute-gas error included
    assert (slope < 0) == (U_p > U_dec(a_dilute))
    reaction_energies.append(slope)
assert reaction_energies[0] > 0 > reaction_energies[1]

args = (edges["A"], hole_densities[1], a_dilute)
best = minimize_scalar(total_free_energy, args=args, method="bounded",
                       bounds=(-0.999 * N_ion0, N_hole0 / z * (1 - 1e-9)),
                       options={"xatol": 1e-4, "maxiter": 1000})
p_final = hole_densities[1] * (1 - z * best.x / N_hole0)
a_final = a_dilute * (1 + best.x / N_ion0)
U_p_final = U_hole_dilute(edges["A"], p_final)
assert abs(U_p_final - U_dec(a_final)) < 1e-5

# ---------- threshold densities and the band-edge comparison ----------
table = []
for name, U_v in edges.items():
    for a in activities:
        margin = U_v - U_dec(a)
        threshold = density_from_states(-margin / kT)
        dilute = Nv * np.exp(-margin / kT)
        assert (margin > 0) == (threshold < edge_density)
        if margin > 0.2:
            assert abs(threshold / dilute - 1) < 1e-3
        table.append((name, a, margin, threshold, dilute))

# ---------- output ----------
print(f"temperature = {temperature:.2f} K, kT = {kT:.6f} eV")
print(f"holes per formula unit z = {z}")
print(f"mu(MX) = {mu_MX:.2f} eV, mu(X) = {mu_X:.2f} eV")
print(f"standard mu(M^z+) = {mu_ion_std:.2f} eV")
print(f"hole mass = {mass_ratio:.1f} electron masses")
print(f"N_v = {Nv:.4e} cm^-3")
print(f"density with hole level at edge / N_v = {edge_ratio:.5f}")
print(f"that density = {edge_density:.4e} cm^-3")
print(f"canonical test, 8 holes: error = {error_small:.4f} kT")
print(f"canonical test, 32 holes: error = {error_large:.4f} kT")
for a in activities:
    print(f"U_dec at ion activity {a:.0e} = {U_dec(a):.4f} V vs SHE")
for name, U_v in edges.items():
    print(f"edge {name}: U_v = {U_v:.2f} V vs SHE")
print("thresholds p* (full band integral; dilute formula), cm^-3:")
for name, a, margin, threshold, dilute in table:
    print(f"edge {name}, a = {a:.0e}: U_v - U_dec = {margin:+.4f} V, "
          f"p* = {threshold:.3e}; {dilute:.3e}")
to_kJ = const.e * const.N_A / 1000
print(f"edge A at ion activity {a_dilute:.0e}:")
for p, U_p, dG in zip(hole_densities, hole_levels, reaction_energies):
    print(f"p = {p:.0e} cm^-3: U_p = {U_p:.4f} V vs SHE, "
          f"Delta G = {dG:+.4f} eV = {dG * to_kJ:+.2f} kJ/mol")
print(f"closed system, edge A, start p = {hole_densities[1]:.0e} cm^-3, "
      f"a = {a_dilute:.0e}")
print(f"starting numbers: {N_hole0:.0e} holes, {N_ion0:.0e} ions")
print(f"at free-energy minimum: p = {p_final:.4e} cm^-3, a = {a_final:.4e}")
print(f"at minimum: U_p = {U_p_final:.5f} V, U_dec = {U_dec(a_final):.5f} V")
print("all assertions hold")
```

Output:

```
temperature = 298.15 K, kT = 0.025693 eV
holes per formula unit z = 2
mu(MX) = -1.50 eV, mu(X) = 0.00 eV
standard mu(M^z+) = -0.60 eV
hole mass = 1.0 electron masses
N_v = 2.4862e+19 cm^-3
density with hole level at edge / N_v = 0.76515
that density = 1.9023e+19 cm^-3
canonical test, 8 holes: error = 0.0501 kT
canonical test, 32 holes: error = 0.0132 kT
U_dec at ion activity 1e+00 = 0.4500 V vs SHE
U_dec at ion activity 1e-06 = 0.2725 V vs SHE
edge A: U_v = 0.60 V vs SHE
edge B: U_v = 0.35 V vs SHE
edge C: U_v = 0.10 V vs SHE
thresholds p* (full band integral; dilute formula), cm^-3:
edge A, a = 1e+00: U_v - U_dec = +0.1500 V, p* = 7.237e+16; 7.245e+16
edge A, a = 1e-06: U_v - U_dec = +0.3275 V, p* = 7.245e+13; 7.245e+13
edge B, a = 1e+00: U_v - U_dec = -0.1000 V, p* = 1.561e+20; 1.219e+21
edge B, a = 1e-06: U_v - U_dec = +0.0775 V, p* = 1.198e+18; 1.219e+18
edge C, a = 1e+00: U_v - U_dec = -0.3500 V, p* = 9.466e+20; 2.050e+25
edge C, a = 1e-06: U_v - U_dec = -0.1725 V, p* = 3.346e+20; 2.050e+22
edge A at ion activity 1e-06:
p = 1e+12 cm^-3: U_p = 0.1625 V vs SHE, Delta G = +0.2201 eV = +21.23 kJ/mol
p = 1e+16 cm^-3: U_p = 0.3991 V vs SHE, Delta G = -0.2532 eV = -24.43 kJ/mol
closed system, edge A, start p = 1e+16 cm^-3, a = 1e-06
starting numbers: 1e+06 holes, 1e+06 ions
at free-energy minimum: p = 8.8597e+13 cm^-3, a = 1.4956e-06
at minimum: U_p = 0.27769 V, U_dec = 0.27769 V
all assertions hold
```
